# Kinetic inductance of a dirty TiN film from its sheet resistance

## Problem

A TiN film grown by atomic layer deposition has critical temperature \(T_c=4\) K and, just above \(T_c\), normal sheet resistance \(R=100\) ohm per square. Find its kinetic inductance per square well below \(T_c\), for weak low-frequency currents. Take the weak-coupling theory of Bardeen, Cooper and Schrieffer (BCS), a uniform gap \(\Delta\), and a film in the dirty limit, where the scattering time \(\tau\) satisfies \(\hbar/\tau\gg\Delta\). Then decide how far the second figure of the answer can be trusted.

## First estimate by scaling

Kinetic inductance is the inertia of the carriers. For a film of thickness \(d\) in which a density \(n_s\) moves without loss, \(L=m/(n_se^2d)\). The normal film has \(R=m/(ne^2\tau d)\), so
\[
L=R\,\tau\,\frac{n}{n_s}.
\]
In a dirty film, scattering spreads the response of the carriers over energies up to \(\hbar/\tau\). Pairing rearranges mainly the part at energies of order \(\Delta\), which suggests \(n_s/n\sim\Delta\tau/\hbar\). The scattering time then cancels and \(L\sim\hbar R/\Delta\). With \(\Delta\sim k_BT_c\),
\[
L\sim\frac{\hbar R}{k_BT_c}
=\frac{1.055\times10^{-34}\times100}{1.381\times10^{-23}\times4}\ \text{H}
\approx 190\ \text{pH per square}.
\]
Scaling fixes the dependence on \(R\) and \(T_c\), but not the numerical factor.

## Exact solution in the dirty limit

**From response to inductance.** Describe the electric field by a uniform vector potential, \(\mathcal E=-dA/dt\), and write the supercurrent density as \(j=-KA\). Then \(dj/dt=K\mathcal E\). For a square of side \(w\), the current is \(I=jwd\) and the voltage is \(U=\mathcal Ew\), so \(dI/dt=Kd\,U\). Hence \(L=1/(Kd)\). With \(R=1/(\sigma d)\), where \(\sigma\) is the normal conductivity,
\[
L=R\,\frac{\sigma}{K}.
\]

The kinetic energy \((p+eA)^2/2m\), summed over the electrons, contains \(-AJ\), with \(J=-(e/m)\sum p\), and the diamagnetic energy \(\tfrac12V(ne^2/m)A^2\), where \(V\) is the volume. Since \(j=-V^{-1}\partial F/\partial A\), the total energy shift is \(\tfrac12VKA^2\).

**Matrix elements from the normal resistance.** Let \(\xi,\xi'\) be one-electron energies in the disordered metal, measured from the Fermi level. Replace the sum of \(|J_{mn}|^2\) over level pairs and both spins by \(\iint G\,d\xi\,d\xi'\). A field \(\mathcal E_0\cos\omega t\) gives a perturbation of amplitude \(\mathcal E_0J/\omega\). Occupied levels in a window of width \(\hbar\omega\) can absorb, so the golden rule gives the power
\[
\frac{2\pi}{\hbar}\left(\frac{\mathcal E_0}{2\omega}\right)^2G\,(\hbar\omega)(\hbar\omega)
=\frac{\pi\hbar}{2}G\mathcal E_0^2 .
\]
This must equal \(\tfrac12\sigma V\mathcal E_0^2\), hence \(G=\sigma V/(\pi\hbar)\). In the Drude model the absorption falls with frequency, and \(G\) acquires the factor
\[
D=\frac{\Gamma^2}{(\xi-\xi')^2+\Gamma^2},\qquad \Gamma=\frac{\hbar}{\tau}.
\]

This normalization can be checked in the normal state. The number of occupied-empty pairs with separation \(\varepsilon\) is proportional to \(\varepsilon\), which cancels the energy denominator. The second-order energy is therefore
\[
-A^2G\int_0^\infty\frac{\Gamma^2\,d\varepsilon}{\varepsilon^2+\Gamma^2}
=-A^2\frac{\sigma V}{\pi\hbar}\,\frac{\pi\Gamma}{2}
=-\frac V2\,\frac{\sigma}{\tau}A^2 .
\]
Because \(\sigma/\tau=ne^2/m\), it cancels the diamagnetic energy: the normal metal has no static stiffness. Thus \(K\) follows from the difference between the superconducting and normal second-order energies.

**Coherence factor.** Pair each real orbital with its time-reversed partner. With \(E=\sqrt{\xi^2+\Delta^2}\),
\[
u^2=\tfrac12(1+\xi/E),\qquad v^2=\tfrac12(1-\xi/E),\qquad uv=\Delta/2E.
\]
Write \(c_{m\uparrow}=u_m\alpha_{m\uparrow}+v_m\alpha^\dagger_{m\downarrow}\) and \(c_{m\downarrow}=u_m\alpha_{m\downarrow}-v_m\alpha^\dagger_{m\uparrow}\). The spin-up part of \(J\) creates the pair \(\alpha^\dagger_{m\uparrow}\alpha^\dagger_{n\downarrow}\) with amplitude \(J_{mn}u_mv_n\). The spin-down part contributes \(J_{nm}v_mu_n\). For real orbitals \(J_{nm}=-J_{mn}\), so the amplitudes subtract. Their squared factor is
\[
(uv'-vu')^2=\tfrac12\left(1-\frac{\xi\xi'+\Delta^2}{EE'}\right),
\]
and the energy cost is \(E+E'\). A uniform \(A\) cannot change a uniform scalar gap at first order, and the energy is stationary in \(\Delta\), so \(\Delta\) may be held fixed here.

Each spin carries \(G/2\). In the dirty limit \(D\to1\), and the paired state has
\[
\delta F_S=-\frac{A^2G}{4}\iint d\xi\,d\xi'\,
\frac{1-(\xi\xi'+\Delta^2)/(EE')}{E+E'} .
\]
The normal energy is the same expression at \(\Delta=0\). Calling the normal integral minus the superconducting one \(I\), we have \(\tfrac12VK=GI/4\), or \(K=\sigma I/(2\pi\hbar)\).

**The integral.** Add the contributions of \(\pm\xi\) and \(\pm\xi'\) before integrating. Terms odd in either energy cancel, leaving, with \(x=|\xi|\) and \(y=|\xi'|\),
\[
I=4\int_0^\infty\!\!\int_0^\infty dx\,dy
\left[\frac1{x+y}-\frac1{E+E'}+\frac{\Delta^2}{EE'(E+E')}\right].
\]
For the last term set \(x=\Delta\sinh a\), \(y=\Delta\sinh b'\). Its integral is one quarter of that over the whole \((a,b')\) plane. With \(p=(a+b')/2\) and \(q=(a-b')/2\), the area element is \(2\,dp\,dq\) and \(\cosh a+\cosh b'=2\cosh p\cosh q\). Thus
\[
\int_0^\infty\!\!\int_0^\infty\frac{\Delta^2\,dx\,dy}{EE'(E+E')}
=\frac\Delta4\left(\int_{-\infty}^{\infty}\frac{dp}{\cosh p}\right)^2
=\frac{\pi^2\Delta}{4}.
\]
The first two terms vanish together at \(\Delta=0\). Their derivative is
\[
\frac{\partial}{\partial\Delta}\left(-\frac1{E+E'}\right)
=\frac{\Delta/E+\Delta/E'}{(E+E')^2}
=\frac{\Delta}{EE'(E+E')},
\]
whose integral is \(\pi^2/4\). They also contribute \(\pi^2\Delta/4\), so \(I=2\pi^2\Delta\). At zero temperature, where \(\Delta=\Delta_0\),
\[
K=\frac{\pi\sigma\Delta_0}{\hbar},\qquad
\boxed{L=\frac{\hbar R}{\pi\Delta_0}} .
\]

**Temperature and finite scattering.** Each orbital has quasiparticle levels \(\pm E\), the eigenvalues of \(h=\xi\tau_z+\Delta\tau_x\), where \(\tau_{x,z}\) are Pauli matrices. Here \(h\) acts on the components \((c_{m\uparrow},-c^\dagger_{m\downarrow})\). On these the current acts as \(J_{mn}\) times the unit matrix, because the sign from reordering the spin-down operators cancels the sign in \(J_{nm}=-J_{mn}\). Second-order perturbation theory at temperature \(T\) contains the quotient of Fermi factors
\[
\frac{f_i-f_j}{\varepsilon_i-\varepsilon_j}
=k_BT\sum_n\frac1{(i\omega_n-\varepsilon_i)(i\omega_n-\varepsilon_j)},
\qquad \omega_n=(2n+1)\pi k_BT .
\]
This follows by partial fractions from the symmetric sum \(k_BT\sum_n(i\omega_n-\varepsilon)^{-1}=f(\varepsilon)-\tfrac12\). Since \((i\omega_n-h)^{-1}=-(i\omega_n+h)/(\omega_n^2+E^2)\), the sum over the quasiparticle levels of two orbitals is a trace, with \(\mathrm{Tr}\,(i\omega_n+h)(i\omega_n+h')=2(\Delta^2-\omega_n^2+\xi\xi')\). The weight is \(G/2\), as for one spin, and a further factor \(\tfrac12\) corrects for counting each pair of levels twice. The free energy is therefore
\[
\delta F=\frac{A^2G}{2}k_BT\sum_n\iint d\xi\,d\xi'\,
\frac{D\,(\Delta^2-\omega_n^2+\xi\xi')}{(\xi^2+W_n^2)(\xi'^2+W_n^2)},
\quad W_n^2=\omega_n^2+\Delta^2 .
\]
At fixed \(\eta=\xi-\xi'\), the convolution of two Lorentzians gives
\[
C(\eta)=\int\frac{d\xi}{(\xi^2+W_n^2)(\xi'^2+W_n^2)}
=\frac{2\pi}{W_n(\eta^2+4W_n^2)}.
\]
Using \(\xi\xi'=\tfrac12(\xi^2+\xi'^2-\eta^2)\), the same integral weighted by \(\xi\xi'\) is \(\pi/W_n-(W_n^2+\eta^2/2)C=W_n^2C\). The numerator thus becomes \(\Delta^2-\omega_n^2+W_n^2=2\Delta^2\). Integrating \(DC\) over \(\eta\) gives \(\pi^2\Gamma/[W_n^2(\Gamma+2W_n)]\). In this order of integration the normal term is zero at each \(\omega_n\); the order may be chosen because it is applied to the convergent difference between the two states. Therefore
\[
K=\frac{2\pi\sigma}{\hbar}k_BT\sum_n
\frac{\Delta^2}{\omega_n^2+\Delta^2}\,\frac{\Gamma}{\Gamma+2W_n}.
\]

When \(\Gamma\gg\Delta\) and \(k_BT\), the last factor tends to one. Partial fractions give
\[
k_BT\sum_n\frac1{\omega_n^2+\Delta^2}
=\frac1{2\Delta}\tanh\frac{\Delta}{2k_BT},
\]
and hence
\[
L(T)=\frac{\hbar R}{\pi\Delta(T)\tanh[\Delta(T)/2k_BT]} .
\]
Its zero-temperature limit agrees with the boxed result.

**The gap.** With dimensionless coupling \(\lambda\), the gap equation is \(1/\lambda=\int d\xi\,\tanh(E/2k_BT)/(2E)\). The preceding sum, with \(E\) in place of \(\Delta\), and an integration over \(\xi\) turn its right side into \(2\pi k_BT\sum_{n\ge0}1/W_n\). Cut the sum off at a large energy \(\Omega\). At zero temperature it becomes
\[
\int_0^\Omega\frac{d\omega}{\sqrt{\omega^2+\Delta_0^2}}
\simeq\ln\frac{2\Omega}{\Delta_0}.
\]
At \(T_c\), where \(\Delta=0\), put \(N=\Omega/(2\pi k_BT_c)\). Then
\[
\sum_{n=0}^{N-1}\frac{2}{2n+1}
\simeq\ln(4N)+\gamma
=\ln\frac{2\Omega}{\pi k_BT_c}+\gamma,
\]
where \(\gamma\) is Euler's constant. Equating the two removes \(\lambda\) and \(\Omega\):
\[
\Delta_0=\pi e^{-\gamma}k_BT_c=1.764\,k_BT_c .
\]

For \(T_c=4\) K this is \(0.608\) meV, or \(9.74\times10^{-23}\) J. Hence
\[
L=\frac{1.0546\times10^{-34}\times100}{\pi\times9.74\times10^{-23}}\ \text{H}
=34\ \text{pH per square}.
\]
To four figures, the value in this ideal limit is \(34.46\) pH.

## Comparison of the two results

The scaling estimate has the correct dependence on \(R\) and \(T_c\), but is too large by \(\pi\times1.764=5.54\). The factor 1.764 comes from replacing \(k_BT_c\) by the gap. The factor \(\pi\) comes from the response integral. Writing \(K=n_se^2/m\) gives \(n_s/n=\pi\Delta_0\tau/\hbar\), which confirms the assumed scaling and supplies its coefficient.

**Scattering time.** Take rough values for a TiN film: \(d=20\) nm, carrier density \(n=4\times10^{28}\) m\(^{-3}\) and the free-electron mass. The resistivity is \(\rho=Rd=200\) microohm cm, and \(\tau=m/(ne^2\rho)=0.44\) fs. Thus \(\hbar/\tau=1.48\) eV and \(b=\hbar/(2\tau\Delta_0)\approx1220\). The effective superfluid fraction is \(\pi/(2b)\approx0.0013\).

At zero temperature the frequency sum becomes an integral. With \(\omega=\Delta_0\sinh t\),
\[
\frac{K}{K_{\rm dirty}}
=\frac2\pi\int_0^\infty\frac{b\,dt}{\cosh t\,(b+\cosh t)}
=1-\frac2\pi\int_0^\infty\frac{dt}{b+\cosh t}
\simeq1-\frac{2\ln(2b)}{\pi b}.
\]
The last step uses that the integrand stays near \(1/b\) until \(t\approx\ln(2b)\). Here the correction raises \(L\) by 0.41 %. This figure keeps \(\Delta\) constant up to \(\hbar/\tau\), that is, it takes \(\Delta_0/\Omega\to0\). In a real film pairing ends at a phonon energy \(\Omega\ll\hbar/\tau\). Cutting the dirty-limit integral \(\int d\omega\,\Delta_0^2/(\omega^2+\Delta_0^2)=\pi\Delta_0/2\) at \(\Omega\) removes a tail \(\Delta_0^2/\Omega\), a fraction \(2\Delta_0/(\pi\Omega)\). For an illustrative \(\Omega=30\) meV this raises \(L\) by 1.3 %, more than the scattering term, whose logarithm then also ends at \(\Omega\). At \(b=2\), numerical integration gives a ratio of 0.516, so the dirty formula would give only about half the inductance. In the opposite, clean limit \(b\to0\), the first integral gives \(K/K_{\rm dirty}=2b/\pi\). Then \(K=\sigma/\tau=ne^2/m\) and \(L=m/(ne^2d)\): all carriers take part, and \(R\) no longer determines \(L\).

**Temperature and frequency.** Putting \(\tanh(E/2k_BT)=1-2f(E)\) in the gap equation gives
\[
\ln\frac{\Delta_0}{\Delta(T)}=2\int_0^\infty\frac{f(E)}{E}\,d\xi .
\]
Its numerical solution at 1 K is \(\Delta/\Delta_0=0.9992\). Together with the hyperbolic tangent, this raises \(L\) by 0.25 % over its zero-temperature value.

At zero temperature, an oscillating field replaces \(1/(E+E')\) in the second-order energy by \((E+E')/[(E+E')^2-(\hbar\omega)^2]\), for \(\hbar\omega<2\Delta_0\). At 5 GHz, \(\hbar\omega/\Delta_0=0.034\), and numerical integration shows that this raises \(L\) by only 0.007 %. At 1 K the few thermal quasiparticles reverse the sign of this shift, but its size stays near 0.01 %, which is negligible here. Within weak-coupling BCS theory (\(\Delta_0/\Omega\to0\)), the scattering, temperature and frequency corrections together give \(34.7\) pH. The result 34 pH is therefore the two-figure value of the ideal limit; for these rough film data the corrected value rounds to 35 pH, and the finite phonon energy pushes it further up by a per cent or more.

**The real film.** The inductance corresponds to a penetration depth \(\sqrt{Ld/\mu_0}=741\) nm, much larger than \(d\), so a current uniform through the thickness is a good approximation. Magnetic inductance is a separate addition. For a strip \(0.5\) micrometre above a ground plane, much wider than this height and with negligible field penetration into the plane, it is about \(\mu_0\times0.5\) micrometre \(=0.63\) pH per square, or 1.8 % of the kinetic part.

The less secure assumptions concern the material. The free-electron estimate gives a mean free path of 0.54 nm and a product of Fermi wave number and mean free path of 5.7. This is not very large, so the Drude description is approximate. Strongly disordered films can also have a nonuniform gap or a gap ratio different from 1.764. If the ratio were 5 % larger at fixed \(T_c\) and \(R\), the ideal result would fall to 32.8 pH, a larger shift than the three corrections combined. The resistance also needs care. Close to \(T_c\), pair fluctuations add a conductance of at least \(e^2/[16\hbar\ln(T/T_c)]\) per square, about 3 % of \(1/R\) at 4.2 K, so \(R\) must be taken clear of the transition. A prediction for a particular film to better than a few per cent therefore needs more than \(T_c\) and \(R\). A measured gap can be put into the formula only if the density of states keeps the sharp BCS edge; if it is broadened, the spectral edge is not the \(\Delta_0\) of the formula.
